# Singlet and triplet blocks of the RHF stability matrix

When a closed-shell calculation has converged, one must decide whether to keep the restricted Hartree–Fock (RHF) determinant or to let the orbitals of the two spins differ. Convergence does not settle this: it shows that the energy is stationary, not that it is a minimum. Nor does it help to start an unrestricted (UHF) calculation from the RHF density. If the densities of the two spins are equal, so are their Fock matrices, and filling their lowest orbitals gives equal densities again. The iteration stays restricted even where a spin-polarized determinant lies lower. What decides whether RHF is a local minimum in this respect is the curvature of the energy with respect to spin-polarizing orbital rotations, and for real orbitals this curvature is governed by the matrix

$$
M^{T}_{ai,bj}=(e_a-e_i)\,\delta_{ab}\delta_{ij}-(ab,ij)-(aj,bi). \tag{1}
$$

Here $i,j$ are doubly occupied spatial orbitals, $a,b$ are virtual ones, and $e$ are the orbital energies. Hartree atomic units are used. The integrals are written in charge-cloud order,

$$
(pq,rs)=\iint \frac{\phi_p(1)\phi_q(1)\,\phi_r(2)\phi_s(2)}{r_{12}}\,d1\,d2 .
$$

The order matters. In the other common notation, $\langle pq|rs\rangle=(pr,qs)$, the two integrals of (1) are $\langle ai|bj\rangle$ and $\langle ab|ji\rangle$. The orbitals are assumed real, canonical and orthonormal, and the Hamiltonian real and free of spin. A negative eigenvalue of $M^T$ means that the RHF determinant can be lowered by spin polarization.

To derive (1), allow first every rotation of the occupied spin orbitals, including complex ones and ones that mix the spins. Capital letters denote spin orbitals, $I,J$ occupied and $A,B$ virtual. A determinant is fixed by its one-particle density matrix $P_{qp}=\langle a_p^\dagger a_q\rangle$, and its energy is

$$
E=\sum_{pq}h_{pq}P_{qp}+\tfrac12\sum_{pqrs}W_{pq,rs}P_{qp}P_{sr},
\qquad W_{pq,rs}=(pq,rs)-(ps,rq), \tag{2}
$$

where the indices run over spin orbitals and the integrals include the sum over spin. The two terms of $W$ are the direct and the exchange interaction.

Rotate the orbitals by $e^{K}$, with $K$ anti-Hermitian. Rotations among occupied orbitals alone, or among virtual orbitals alone, do not change the determinant beyond a phase, so $K$ needs just the blocks that connect the two sets. With the occupied orbitals listed first,

$$
K=\begin{pmatrix}0&-t^\dagger\\ t&0\end{pmatrix},\qquad
P_0=\begin{pmatrix}1&0\\0&0\end{pmatrix},
$$

where $t$ has elements $t_{AI}$. The rotated density matrix is

$$
P=e^{K}P_0e^{-K}=P_0+[K,P_0]+\tfrac12[K,[K,P_0]]+\dots
$$

Multiplying out the blocks gives the first- and second-order parts

$$
P_1=\begin{pmatrix}0&t^\dagger\\ t&0\end{pmatrix},\qquad
P_2=\tfrac12(KP_1-P_1K)=\begin{pmatrix}-t^\dagger t&0\\0&tt^\dagger\end{pmatrix}.
$$

The second-order part moves charge from occupied to virtual orbitals and keeps the trace fixed.

Insert this in (2). Terms linear in a change of $P$ combine into the Fock matrix $F_{pq}=h_{pq}+\sum_{rs}W_{pq,rs}(P_0)_{sr}$, because $W$ is symmetric under exchange of its index pairs. The first-order energy is $\mathrm{tr}\,FP_1$. It vanishes, since a converged $F$ has no occupied–virtual elements. At second order,

$$
E_2=\mathrm{tr}\,FP_2+\tfrac12\sum_{pqrs}W_{pq,rs}(P_1)_{qp}(P_1)_{sr}. \tag{3}
$$

For canonical orbitals the first term is $\sum_{AI}(e_A-e_I)|t_{AI}|^2$. For other orbitals within the same two spaces, the diagonal term in (1) would be replaced by $F_{ab}\delta_{ij}-F_{ij}\delta_{ab}$.

In the second term of (3), each factor $P_1$ is either $t_{AI}$, for $q=A,p=I$, or $t^*_{AI}$, for $q=I,p=A$. This gives four products. The two mixed products are equal after relabelling, so together they cancel the factor $\tfrac12$. Their interaction is $W_{AI,JB}=(AI,JB)-(AB,JI)$. The products $tt$ and $t^*t^*$ are complex conjugates of each other, so half their sum is a real part. Their interaction is $W_{AI,BJ}=(AI,BJ)-(AJ,BI)$. Since the orbitals are real, the two orbitals within a charge cloud may be exchanged, and

$$
\begin{aligned}
E_2={}&\sum_{AI}(e_A-e_I)|t_{AI}|^2
+\sum_{AI,BJ}t^*_{AI}t_{BJ}\,[(AI,BJ)-(AB,IJ)]\\
&+\mathrm{Re}\sum_{AI,BJ}t_{AI}t_{BJ}\,[(AI,BJ)-(AJ,BI)]. 
\end{aligned}\tag{4}
$$

The coefficients of $t^*t$, including the orbital energies, form the matrix usually called $A$; those of $tt$ form $B$.

Now separate the spin. Write $A=(a\tau)$ and $I=(i\sigma)$, where $\tau$ and $\sigma$ are spin labels. For a given pair $a,i$ the amplitudes form a $2\times2$ matrix in spin, which can be expanded in the unit matrix $\sigma_0$ and the Pauli matrices $\sigma_x,\sigma_y,\sigma_z$:

$$
t_{a\tau,i\sigma}=\frac1{\sqrt2}\sum_{\mu}x^\mu_{ai}(\sigma_\mu)_{\tau\sigma}. \tag{5}
$$

These four matrices are Hermitian and satisfy $\mathrm{tr}\,\sigma_\mu\sigma_\nu=2\delta_{\mu\nu}$. Therefore $\sum|t|^2=\sum|x|^2$, and (5) is a unitary change of variables that leaves eigenvalues unchanged. A common rotation $U$ of all spins turns the spin matrix into $U\,t\,U^\dagger$. The unit matrix is unaffected, which makes $\mu=0$ the singlet component. The Pauli matrices turn into one another like the components of a vector, which makes $\mu=x,y,z$ a triplet.

A charge cloud survives the spin sum if its two spin orbitals have the same spin. Let $\tau',\sigma'$ be the spins of $B,J$. The direct integral $(AI,BJ)$ then contains $\delta_{\tau\sigma}\delta_{\tau'\sigma'}$, so in both places where it appears in (4) it acquires the factor

$$
\tfrac12\,\mathrm{tr}\,\sigma_\mu\;\mathrm{tr}\,\sigma_\nu=2\,\delta_{\mu0}\delta_{\nu0},
$$

because the Pauli matrices have no trace. Complex conjugation of $\sigma_\mu$ does not alter this result. The exchange integral $(AB,IJ)$ contains $\delta_{\tau\tau'}\delta_{\sigma\sigma'}$ and acquires

$$
\tfrac12\sum_{\tau\sigma}(\sigma_\mu)^*_{\tau\sigma}(\sigma_\nu)_{\tau\sigma}
=\tfrac12\,\mathrm{tr}\,\sigma_\mu^\dagger\sigma_\nu=\delta_{\mu\nu}.
$$

The other exchange integral, $(AJ,BI)$, contains $\delta_{\tau\sigma'}\delta_{\tau'\sigma}$ and acquires

$$
\tfrac12\sum_{\tau\sigma}(\sigma_\mu)_{\tau\sigma}(\sigma_\nu)_{\sigma\tau}
=\tfrac12\,\mathrm{tr}\,\sigma_\mu\sigma_\nu=\delta_{\mu\nu}.
$$

No term connects different $\mu$. With $\Delta$ for the diagonal matrix $(e_a-e_i)\delta_{ab}\delta_{ij}$, the spatial matrices are

$$
\begin{aligned}
\text{singlet:}\quad &A=\Delta+2(ai,bj)-(ab,ij), & B&=2(ai,bj)-(aj,bi),\\
\text{triplet:}\quad &A=\Delta-(ab,ij), & B&=-(aj,bi).
\end{aligned}\tag{6}
$$

The direct term is absent from the triplet because a spin polarization changes no total charge density at first order: what one spin gains at a point, the other loses. There is then no first-order charge to repel itself, and exchange acts alone against the orbital-energy gap.

It remains to separate real from imaginary amplitudes. Let $x=u+iv$ for one component $\mu$. Both matrices in (6) are real and symmetric. In $x^\dagger Ax$ the cross terms are $i(u^TAv-v^TAu)=0$, and the real part of $x^TBx$ is $u^TBu-v^TBv$. Hence

$$
E_2=\sum_\mu\left[u_\mu^T(A+B)_\mu u_\mu+v_\mu^T(A-B)_\mu v_\mu\right]. \tag{7}
$$

Adding the triplet entries of (6) gives (1). The other combinations are

$$
M^{S}=\Delta+4(ai,bj)-(ab,ij)-(aj,bi),\qquad
M^{-}=\Delta-(ab,ij)+(aj,bi). \tag{8}
$$

$M^S$ is the singlet $A+B$. $M^-$ is $A-B$ for the singlet and the triplet alike, because the direct terms cancel in the difference. Equation (7) has no prefactor $\tfrac12$, so the second derivative along a normalized eigenvector is twice the eigenvalue. Another normalization of the amplitudes would rescale the eigenvalues but not change their signs.

The component $\mu=z$ with real $x$ is the rotation from RHF to ordinary UHF. By (5) the two spins have amplitudes $+x_{ai}/\sqrt2$ and $-x_{ai}/\sqrt2$, so their occupied orbitals turn in opposite directions. Singlet rotations with real amplitudes turn them together and lead to another real RHF determinant. Imaginary singlet amplitudes lead to complex orbitals, still shared by both spins.

Equation (7) also shows how the blocks appear in a program that works with spin orbitals and real $t$. Since $\sigma_y$ is imaginary and the other three matrices are real, a real $t$ has real $x^0,x^x,x^z$ and imaginary $x^y$. The spin-orbital matrix $A+B$ therefore contains the eigenvalues of $M^S$ once, those of $M^T$ twice and those of $M^-$ once. For imaginary $t$ the roles are reversed, and $A-B$ contains $M^-$ three times and $M^T$ once. The numerical check confirms this count for a model with two occupied and three virtual orbitals, where a matrix of dimension 24 splits into four blocks of dimension 6. It also differentiates the determinant energy for general complex, spin-mixing rotations of unit amplitude. The result agrees with (7) to within $10^{-9}$ hartree.

The singlet and triplet matrices can be put in order. Their difference is $4(ai,bj)$, and for any real vector $x$

$$
\sum_{ai,bj}x_{ai}(ai,bj)x_{bj}=\iint\frac{\rho(1)\rho(2)}{r_{12}}\,d1\,d2\ \ge 0,
\qquad \rho=\sum_{ai}x_{ai}\phi_a\phi_i .
$$

The inequality holds because the Fourier transform of $1/r$ is $4\pi/k^2$, so the integral is a sum of $|\rho(\mathbf k)|^2$ with positive weights. Take $x$ to be the normalized lowest eigenvector of $M^S$. The quadratic form of $M^T$ with this vector is no larger than the lowest root of $M^S$, and the lowest root of $M^T$ is no larger than that. A real singlet instability therefore implies a triplet instability, while the converse need not hold. In the model the lowest roots are 1.690 hartree for the triplet and 1.771 hartree for the singlet.

The difference $M^--M^T=2(aj,bi)$ is not a self-repulsion in general, because the indices $i$ and $j$ are crossed, and the argument does not order these two matrices. With a single occupied orbital $i=j$, and the crossed integral becomes $(ai,bi)$, which is a self-repulsion. The lowest root of $M^-$ then cannot lie below that of $M^T$.

A two-site model with two electrons shows the content of (1) in closed form. Let an electron hop between the sites with matrix element $-w$, $w>0$, and let two electrons on the same site repel with energy $U$. The occupied and virtual orbitals are the sum and difference of the site orbitals, divided by $\sqrt2$. The mean field shifts both equally, so the gap is $2w$. Each integral needed is a sum over two sites of $U$ times four coefficients of size $1/\sqrt2$. The signs cancel in pairs, and each integral equals $2\cdot\tfrac14U=U/2$. Thus

$$
M^T=2w-\tfrac U2-\tfrac U2=2w-U,\qquad M^S=2w+U,\qquad M^-=2w .
$$

RHF becomes unstable to spin polarization when $U>2w$, that is, when the two exchange terms, together $U$, exceed the orbital-energy gap $2w$.

Here the energy can also be followed beyond second order. Let one spin have site populations $(1\pm m)/2$ and the other $(1\mp m)/2$. Each electron has hopping energy $-w\sqrt{1-m^2}$, and the repulsion is $U$ times the product of the populations, summed over sites. With $c=\sqrt{1-m^2}$,

$$
E=-2wc+\tfrac12Uc^2 .
$$

For $U<2w$ the minimum in the range $0\le c\le1$ is at $c=1$, the RHF state. For $U>2w$ it is at $c=2w/U$, and the energy falls below RHF by $(U-2w)^2/(2U)$. Polarization grows continuously from zero as the triplet root changes sign.

In general $M^T$ gives the sign of the curvature but not the depth of the new minimum. One more property follows from symmetry. Exchanging the two spins changes $x$ to $-x$ in the $z$ component and leaves a spin-free energy unchanged, so $E(x)=E(-x)$. There is no cubic term, and near the onset the energy along the unstable direction, with all other rotations relaxed, has the form

$$
E-E_{\rm RHF}\approx\lambda x^2+qx^4 ,
$$

where $\lambda$ is the lowest triplet root and $x$ the amplitude. If $\lambda<0$ and $q>0$, setting the derivative to zero gives $x^2=-\lambda/(2q)$ and an energy change of $\lambda x^2/2$. For two electrons, $x$ can be replaced by the spin contamination. The two occupied orbitals are turned by $\pm x/\sqrt2$, so their overlap is $\cos(\sqrt2\,x)$ to leading order. For one electron of each spin $\langle S^2\rangle$ is one minus the squared overlap, hence $\langle S^2\rangle\approx2x^2$ and

$$
E_{\rm UHF}-E_{\rm RHF}\approx\tfrac14\lambda\langle S^2\rangle . \tag{9}
$$

This relation is limited to the neighbourhood of the onset. If $q$ were negative, a lower UHF solution could exist at finite amplitude while $\lambda$ was still positive, and the stability matrix would not reveal it.

The ion H$_3^+$, an equilateral triangle with two electrons, provides a molecular example. The calculation uses the cc-pVDZ basis, which has 15 functions here, so there are one occupied and 14 virtual orbitals. Let $x$ be the normalized lowest eigenvector of $M^T$. Its root is the sum of the quadratic forms of the three terms in (1). At a side length of 1.6 bohr they give

$$
\lambda=1.1352-0.5832-0.1270=0.4250\ \text{hartree}.
$$

The first number exceeds the difference between the lowest virtual and the occupied orbital energy, $-0.1831+1.2278=1.0447$ hartree, because the eigenvector also contains higher virtual orbitals. The root is positive, and the determinant is stable to small spin polarizations. Two UHF calculations started from strongly polarized orbitals return to the RHF energy.

At 3.6 bohr the same terms give

$$
\lambda=0.4512-0.3977-0.1251=-0.0716\ \text{hartree}.
$$

Between the two geometries the gap term has fallen by 0.684 hartree and the $(ab,ij)$ term by 0.186 hartree, while the $(aj,bi)$ term has changed by 0.002 hartree. The instability thus arises because the gap closes faster than the exchange terms weaken, as in the two-site model when $w$ decreases at fixed $U$. The other lowest roots at 3.6 bohr are positive, 0.390 hartree for $M^S$ and 0.171 hartree for $M^-$. The RHF determinant is a minimum among closed-shell determinants near it, real or complex, and a calculation confined to closed shells would give no warning.

The triplet root passes through zero at a side length of 3.063 bohr, or 1.621 Å. These digits belong to the cc-pVDZ basis. In cc-pVTZ and aug-cc-pVTZ the zero lies at 3.058 and 3.061 bohr, the triplet root is 0.419 hartree at 1.6 bohr and about $-0.070$ hartree at 3.6 bohr, and the singlet root at 3.6 bohr falls to 0.379 and 0.374 hartree; no sign changes. The values that follow are again for cc-pVDZ. At 0.1 bohr below this length the root is $+0.0163$ hartree, and a weakly polarized UHF start returns to RHF. At 0.1 bohr above it the root is $-0.0152$ hartree, and the same kind of start reaches a solution $4.50\times10^{-4}$ hartree below RHF, with $\langle S^2\rangle=0.114$. Equation (9) predicts

$$
\tfrac14(-0.01524)(0.1144)=-4.36\times10^{-4}\ \text{hartree},
$$

which is 3% smaller in magnitude than the computed lowering. At 3.6 bohr, farther from the onset, the corresponding estimate falls short by 14 to 15% of the computed lowering for both of the solutions described below.

The lowest triplet root of the triangle is doubly degenerate. One eigenvector can be chosen to polarize the spins along a side of the triangle and the other perpendicular to it, and to second order every combination of the two is equivalent. Higher orders distinguish them. At 3.6 bohr the start along the side ends 0.01005 hartree below RHF with $\langle S^2\rangle=0.480$, and the perpendicular start 0.01022 hartree below with $\langle S^2\rangle=0.490$. In cc-pVTZ the two lowerings are 0.0098 and 0.0099 hartree, in the same order. With a degenerate root, one should therefore follow more than one direction. A converged UHF solution needs a stability analysis of its own. The start along the side is unchanged by the mirror reflection of the triangle combined with exchange of the spins, the iteration keeps this symmetry, and the solution it reaches is a saddle point among UHF determinants: the lowest root of its own stability matrix for real UHF rotations is $-0.005$ hartree, against $+0.005$ hartree for the perpendicular solution. The solution quoted at 0.1 bohr above the onset came from the same start and is a saddle point too, but there the perpendicular solution lies at $-4.51\times10^{-4}$ hartree, so the comparison with (9) is hardly affected. The lower, perpendicular solution is not shown by this comparison to be the lowest UHF solution.

The practical procedure follows from (5). If the lowest root of $M^T$ is negative, turn the occupied orbitals of one spin by a finite amount along the eigenvector and those of the other spin by the opposite amount, and start the UHF iteration from there. If the root is positive, RHF is a local minimum with respect to these rotations, though a distant determinant may still be lower. If it is zero, the even terms of higher order decide, beginning with the fourth-order term.

A negative root is a statement about the mean-field energy. The exact ground state of two electrons that move in a local potential and repel by the Coulomb force, as in H$_3^+$, is a singlet, whereas the UHF determinant beyond the onset has $\langle S^2\rangle>0$ and is not a pure spin state. The length of 3.063 bohr marks where the closed-shell determinant in this basis ceases to be a local minimum of the determinant energy, not a transition of the ion. Whether to accept the lower energy at the price of spin contamination, or to move to a wavefunction with several determinants, depends on the property being sought.

## Computed values

```
MODEL: 5 orbitals, 2 doubly occupied, no spatial symmetry
lowest singlet A+B root: 1.770605 hartree
lowest triplet A+B root: 1.689518 hartree
lowest A-B root: 1.743810 hartree
max curvature error, single spin component: 6.2e-10 hartree
max curvature error, mixed components: 9.3e-10 hartree
E(x)-E(-x), triplet rotation of size 0.4: 0.0e+00 hartree
spin-orbital matrix dimension: 24; spatial block: 6
max spectrum error, A+B: 2.7e-15 hartree
max spectrum error, A-B: 3.6e-15 hartree
H3+ equilateral, basis cc-pvdz, functions: 15
[compact] side length: 1.6 bohr
  RHF total energy: -1.292224 hartree
  occupied, lowest virtual orbital energy: -1.227826, -0.183138 hartree
  orbital-energy gap part: 1.135168 hartree
  (ab,ij) part: 0.583210 hartree
  (aj,bi) part: 0.126988 hartree
  two lowest triplet A+B roots: 0.424970, 0.424970 hartree
  triplet root by finite differences: 0.424970 hartree
  lowest singlet A+B root: 0.804950 hartree
  lowest A-B root: 0.650821 hartree
  UHF from x start: E(UHF)-E(RHF) = -0.000000 hartree, <S^2> = 0.0000
  UHF from y start: E(UHF)-E(RHF) = -0.000000 hartree, <S^2> = 0.0000
[stretched] side length: 3.6 bohr
  RHF total energy: -1.069751 hartree
  occupied, lowest virtual orbital energy: -0.750766, -0.317585 hartree
  orbital-energy gap part: 0.451175 hartree
  (ab,ij) part: 0.397684 hartree
  (aj,bi) part: 0.125069 hartree
  two lowest triplet A+B roots: -0.071578, -0.071578 hartree
  triplet root by finite differences: -0.071578 hartree
  lowest singlet A+B root: 0.390296 hartree
  lowest A-B root: 0.171269 hartree
  UHF from x start: E(UHF)-E(RHF) = -0.010054 hartree, <S^2> = 0.4802
  UHF from y start: E(UHF)-E(RHF) = -0.010219 hartree, <S^2> = 0.4902
triplet onset side length: 3.0630 bohr = 1.6209 angstrom
onset -0.1 bohr: triplet root 0.016270, E(UHF)-E(RHF) -1.78e-15 hartree, <S^2> 0.0000
onset +0.1 bohr: triplet root -0.015237, E(UHF)-E(RHF) -4.50e-04 hartree, <S^2> 0.1144
```
